# The Faust-Henry ratio of longitudinal to transverse Raman intensities: a numerical check

```python
# Result under test: ratio of LO to TO Stokes Raman powers of one polar mode,
#   I_LO/I_TO = [(wi-wL)/(wi-wT)]^4 (wT/wL) (nL+1)/(nT+1) (1 - s/C)^2,
#   s = (wL^2-wT^2)/wT^2,  C = e* a/(b mu wT^2).
# wi, wT, wL: laser, TO and LO frequencies; nT, nL: Bose occupations;
# a = d(chi)/du at fixed field E; b = d(chi)/dE at fixed ion displacement u;
# e*: effective charge; mu: reduced mass; chi: optical susceptibility.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---- Anharmonic ion-electron cell, dimensionless model units ----
# Energy: K u^2/2 + k w^2/2 + g u w + alpha w^3/6 + beta u w^2/2 - (Z u + q w)E
K_ION, K_EL, G_MIX = 0.9, 1.0, 0.3
Z_ION, Q_EL = 1.0, -1.0
DEPOL = 3.0                    # 1/(cell volume * vacuum permittivity)
LIGHT = 0.1                    # electron mass times squared light frequency
MASS = np.diag([1.0, 1e-6])    # ion and electron inertia
STIFF = np.array([[K_ION, G_MIX], [G_MIX, K_EL]])
CHARGE = np.array([Z_ION, Q_EL])


def chi_cell(u, w, alpha, beta):
    return DEPOL * Q_EL**2 / (K_EL + alpha * w + beta * u - LIGHT)


def relaxed_cell(u, field, alpha, beta):
    """Susceptibility and ion force after the electron has relaxed."""
    def slope(w):
        return (K_EL * w + G_MIX * u + alpha * w**2 / 2
                + beta * u * w - Q_EL * field)
    w = brentq(slope, -0.5, 0.5, xtol=1e-14, rtol=1e-14)
    force = -K_ION * u - G_MIX * w - beta * w**2 / 2 + Z_ION * field
    return np.array([chi_cell(u, w, alpha, beta), force])


def defining_derivatives(alpha, beta, h=1e-4):
    d_u = (relaxed_cell(h, 0, alpha, beta)
           - relaxed_cell(-h, 0, alpha, beta)) / (2 * h)
    d_e = (relaxed_cell(0, h, alpha, beta)
           - relaxed_cell(0, -h, alpha, beta)) / (2 * h)
    return d_u[0], d_e[0], d_e[1], -d_u[1]    # a, b, e*, mu wT^2


def frozen_mode(longitudinal, alpha, beta, h=1e-4):
    """Frequency and zero-point Raman amplitude along the true eigenvector."""
    matrix = STIFF + longitudinal * DEPOL * np.outer(CHARGE, CHARGE)
    values, vectors = eigh(matrix, MASS)
    omega = np.sqrt(values[0])
    v = vectors[:, 0] * np.sign(vectors[0, 0])
    change = (chi_cell(h * v[0], h * v[1], alpha, beta)
              - chi_cell(-h * v[0], -h * v[1], alpha, beta)) / (2 * h)
    return omega, change / np.sqrt(2 * omega)


print("MICROSCOPIC TEST CELL (dimensionless)")
for beta in (0.4, -0.4):
    a, b, e_star, spring = defining_derivatives(0.5, beta)
    c_cell = e_star * a / (b * spring)
    w_t, amp_t = frozen_mode(0, 0.5, beta)
    w_l, amp_l = frozen_mode(1, 0.5, beta)
    s_cell = w_l**2 / w_t**2 - 1
    predicted = np.sqrt(w_t / w_l) * (1 - s_cell / c_cell)
    assert abs(w_t**2 / spring - 1) < 1e-4
    eps_inf_cell = 1 + DEPOL * Q_EL**2 / K_EL
    assert abs((spring + DEPOL * e_star**2 / eps_inf_cell) / w_l**2 - 1) < 1e-4
    assert abs(amp_l / amp_t - predicted) < 1e-4
    show("cell C", c_cell)
    show("  LO/TO strength, eigenvectors", (amp_l / amp_t)**2)
    show("  LO/TO strength, formula", predicted**2)
    # Response of chi to a driving field, from the coupled equations of motion
    grad = np.array([chi_cell(1e-4, 0, 0.5, beta) - chi_cell(-1e-4, 0, 0.5, beta),
                     chi_cell(0, 1e-4, 0.5, beta) - chi_cell(0, -1e-4, 0.5, beta)])
    grad /= 2e-4
    for x in (0.0, 0.6, 1.3, w_l / w_t):
        driven = grad @ np.linalg.solve(STIFF - (x * w_t)**2 * MASS, CHARGE)
        assert abs(driven / b - (1 + c_cell / (1 - x**2))) < 1e-3
show("cell s", s_cell)

# Without the electro-optic term only the amplitude factor wT/wL remains
w_t, amp_t = frozen_mode(0, 0.0, 0.4)
w_l, amp_l = frozen_mode(1, 0.0, 0.4)
assert abs(defining_derivatives(0.0, 0.4)[1]) < 1e-9
assert abs((amp_l / amp_t)**2 - w_t / w_l) < 1e-4
show("LO/TO strength with b = 0", (amp_l / amp_t)**2)

# Tune the cell until its LO line is silent, then evaluate C independently
beta_silent = brentq(lambda x: frozen_mode(1, 0.5, x)[1], -1.0, 0.0)
a, b, e_star, spring = defining_derivatives(0.5, beta_silent)
c_silent = e_star * a / (b * spring)
assert abs(c_silent - s_cell) < 1e-4
show("cell C at which LO is silent", c_silent)

# ---- AlN A1 mode: rough typical inputs and a trial C ----
NU_T, NU_L = 610.0, 890.0      # cm^-1
EPS_INF = 4.7
CELL_A3 = 21.0                 # volume per AlN pair
M_AL, M_N = 27.0, 14.0         # atomic mass units
C_TRIAL = -2.0
LASER_NM, INDEX = 532.0, 2.15
TEMP = 300.0
nu_i = 1e7 / LASER_NM
to_rad = 2 * np.pi * const.c * 100
kelvin_to_cm = const.k / (const.h * const.c * 100)
s = NU_L**2 / NU_T**2 - 1


def bose(nu, temp):
    return 1 / np.expm1(nu / (kelvin_to_cm * temp))


def power_ratio(c_fh, temp=TEMP):
    light = ((nu_i - NU_L) / (nu_i - NU_T))**4
    thermal = (bose(NU_L, temp) + 1) / (bose(NU_T, temp) + 1)
    return light * (NU_T / NU_L) * thermal * (1 - s / c_fh)**2


# Thermal Stokes strength from a grid Hamiltonian (hbar = mu = wT = 1)
def grid_strength(omega, thermal_energy):
    x = np.linspace(-9, 9, 121)
    dx = x[1] - x[0]
    i = np.arange(x.size)
    gap = i[:, None] - i[None, :]
    safe = np.where(gap == 0, 1, gap)
    kinetic = np.where(gap == 0, np.pi**2 / 6, (-1.0)**gap / safe**2) / dx**2
    energy, states = np.linalg.eigh(kinetic + np.diag(omega**2 * x**2 / 2))
    weight = np.exp(-(energy - energy[0]) / thermal_energy)
    weight /= weight.sum()
    position = states.T @ (x[:, None] * states)
    return np.sum(weight[:-1] * np.diag(position, 1)**2)


kt = kelvin_to_cm * TEMP / NU_T
strength_t = grid_strength(1.0, kt)
strength_l = grid_strength(NU_L / NU_T, kt)
assert abs(strength_t - (bose(NU_T, TEMP) + 1) / 2) < 1e-6
assert abs(strength_l - (bose(NU_L, TEMP) + 1) * NU_T / (2 * NU_L)) < 1e-6


# Fourth power of scattered frequency, from the retarded field of a dipole
def far_power(k, distance=1000.0, h=1.0):
    def wave(z):
        r = np.hypot(distance, z)
        return np.exp(1j * k * r) / r
    curvature = (wave(h) - 2 * wave(0) + wave(-h)) / h**2
    return abs(k**2 * wave(0) + curvature)**2


k_ratio = (nu_i - NU_L) / (nu_i - NU_T)
assert abs(far_power(k_ratio) / far_power(1.0) - k_ratio**4) < 1e-4
assert abs(far_power(1.3) / far_power(1.0) - 1.3**4) < 1e-4


# Line strengths, integrated over a finite frequency range, from damped linear
# response and fluctuation-dissipation
def damped_ratio(width, c_fh):
    nu = np.arange(1.0, 4000.0, 0.05)
    charge = np.sqrt((NU_L**2 - NU_T**2) * EPS_INF)
    b_el = 1.0
    a_ion = c_fh * b_el * NU_T**2 / charge
    denom = NU_T**2 - nu**2 - 1j * width * nu
    system = np.empty((nu.size, 2, 2), complex)
    system[:, 0, 0], system[:, 0, 1] = denom, -charge
    system[:, 1, 0], system[:, 1, 1] = charge, EPS_INF
    source = np.empty((nu.size, 2, 1), complex)
    source[:, 0, 0], source[:, 1, 0] = a_ion, -b_el
    answer = np.linalg.solve(system, source)[:, :, 0]
    lo = (a_ion * answer[:, 0] + b_el * answer[:, 1]).imag
    to = (a_ion**2 / denom).imag
    factor = bose(nu, TEMP) + 1
    return np.sum(factor * lo) / np.sum(factor * to)


light_factor = k_ratio**4
for c_test in (C_TRIAL, 0.5):
    line_ratio = damped_ratio(1.0, c_test) * light_factor
    assert abs(line_ratio / power_ratio(c_test) - 1) < 3e-3

mu = M_AL * M_N / (M_AL + M_N) * const.atomic_mass
w_t, w_l = NU_T * to_rad, NU_L * to_rad
e_star = np.sqrt((w_l**2 - w_t**2) * mu * const.epsilon_0
                 * EPS_INF * CELL_A3 * 1e-30)
field_pm = -mu * (w_l**2 - w_t**2) * 1e-12 / e_star / 1e8
equivalent_pm = C_TRIAL * mu * w_t**2 * 1e-12 / e_star / 1e8
amplitude = 1 - s / C_TRIAL
assert abs(1 + field_pm / equivalent_pm - amplitude) < 1e-10

print("ALN A1 MODE (rough inputs, trial C)")
show("TO wavenumber", NU_T, "cm^-1")
show("LO wavenumber", NU_L, "cm^-1")
show("high-frequency permittivity", EPS_INF)
show("volume per AlN pair", CELL_A3, "angstrom^3")
show("reduced mass", mu / const.atomic_mass, "u")
show("laser wavelength", LASER_NM, "nm")
show("laser wavenumber", nu_i, "cm^-1", 6)
show("temperature", TEMP, "K")
show("trial C", C_TRIAL)
show("s", s)
show("static permittivity from s", EPS_INF * (1 + s))
show("effective charge", e_star / const.e, "e", 4)
show("LO field for u = +1 pm", field_pm, "MV/cm", 4)
show("field equivalent a*u/b for +1 pm", equivalent_pm, "MV/cm", 4)
show("LO/TO amplitude factor 1-s/C", amplitude)
show("cross term -2s/C", -2 * s / C_TRIAL)
show("field-only term (s/C)^2", (s / C_TRIAL)**2)
show("squared interference factor", amplitude**2)
show("scattered-light factor", light_factor)
show("frequency factor wT/wL", NU_T / NU_L)
thermal_factor = (bose(NU_L, TEMP) + 1) / (bose(NU_T, TEMP) + 1)
show("thermal factor", thermal_factor)
ratio = power_ratio(C_TRIAL)
show("LO/TO power ratio", ratio, "", 4)
for c_value in (-4.0, -0.5, 0.5, 2.0):
    show(f"power ratio at C = {c_value:g}", power_ratio(c_value), "", 4)

# Second C that gives the same measured ratio
c_other = brentq(lambda x: power_ratio(x) - ratio, 0.05, s)
assert abs(c_other - s / (1 + abs(amplitude))) < 1e-8
show("second C with same ratio", c_other, "", 4)
show("static/electronic EO, trial C", 1 + C_TRIAL, "", 4)
show("static/electronic EO, second C", 1 + c_other, "", 4)

print("SIZE OF NEGLECTED EFFECTS")
# Retardation: lower polariton at the backscattering wavevector
q_cm = INDEX * (nu_i + nu_i - NU_T)
roots = np.roots([EPS_INF, -(EPS_INF * NU_L**2 + q_cm**2), q_cm**2 * NU_T**2])
nu_pol = np.sqrt(roots.real.min())
show("refractive index, rough", INDEX)
show("TO shift by retardation", nu_pol - NU_T, "cm^-1", 3)
retarded = (1 - nu_pol**2 / NU_T**2) / C_TRIAL
show("TO amplitude change at equal ion displacement", 100 * retarded, "%", 2)
assert abs(retarded) < 0.01
# Damping, with an assumed rough width for both lines
wide = damped_ratio(10.0, C_TRIAL) * light_factor
show("ratio change, 10 cm^-1 width", 100 * (wide / ratio - 1), "%", 2)
# Optical dispersion: one electronic oscillator at a rough gap of 6 eV
ev_per_cm = const.h * const.c * 100 / const.e
photon_t = (nu_i - NU_T / 2) * ev_per_cm
photon_l = (nu_i - NU_L / 2) * ev_per_cm
dispersion = ((36 - photon_t**2) / (36 - photon_l**2))**4 - 1
show("ratio change, dispersion, 6 eV gap", 100 * dispersion, "%", 2)
# Free carriers: 1e17 cm^-3 and mass 0.3, a rough case for doped material
plasma = np.sqrt(1e23 * const.e**2 / (0.3 * const.m_e * const.epsilon_0
                                      * EPS_INF)) / to_rad
coupled = np.roots([1, -(NU_L**2 + plasma**2), plasma**2 * NU_T**2])
lo_shift = np.sqrt(coupled.real.max()) - NU_L
show("LO shift, undamped carriers, 1e17 cm^-3, mass 0.3", lo_shift, "cm^-1", 2)
# Wavevector-dependent Froehlich scattering: scale set by q * exciton radius
q_radius = 2 * np.pi * q_cm * 100 * 1.7e-9
show("TO wavevector times 1.7 nm exciton radius", q_radius, "", 2)
show("power ratio at 600 K", power_ratio(C_TRIAL, 600.0), "", 4)
print("every check passed")
```

Output:

```
MICROSCOPIC TEST CELL (dimensionless)
cell C: -0.80247
  LO/TO strength, eigenvectors: 5.434
  LO/TO strength, formula: 5.434
cell C: 1.7654
  LO/TO strength, eigenvectors: 0.0080631
  LO/TO strength, formula: 0.0080633
cell s: 1.5648
LO/TO strength with b = 0: 0.62441
cell C at which LO is silent: 1.5648
ALN A1 MODE (rough inputs, trial C)
TO wavenumber: 610 cm^-1
LO wavenumber: 890 cm^-1
high-frequency permittivity: 4.7
volume per AlN pair: 21 angstrom^3
reduced mass: 9.2195 u
laser wavelength: 532 nm
laser wavenumber: 18797 cm^-1
temperature: 300 K
trial C: -2
s: 1.1287
static permittivity from s: 10.005
effective charge: 2.787 e
LO field for u = +1 pm: -5.109 MV/cm
field equivalent a*u/b for +1 pm: -9.053 MV/cm
LO/TO amplitude factor 1-s/C: 1.5644
cross term -2s/C: 1.1287
field-only term (s/C)^2: 0.31851
squared interference factor: 2.4472
scattered-light factor: 0.93983
frequency factor wT/wL: 0.68539
thermal factor: 0.9598
LO/TO power ratio: 1.513
power ratio at C = -4: 1.016
power ratio at C = -0.5: 6.56
power ratio at C = 0.5: 0.9776
power ratio at C = 2: 0.1173
second C with same ratio: 0.4402
static/electronic EO, trial C: -1
static/electronic EO, second C: 1.44
SIZE OF NEGLECTED EFFECTS
refractive index, rough: 2.15
TO shift by retardation: -0.0952 cm^-1
TO amplitude change at equal ion displacement: -0.016 %
ratio change, 10 cm^-1 width: 0.052 %
ratio change, dispersion, 6 eV gap: -1 %
LO shift, undamped carriers, 1e17 cm^-3, mass 0.3: 1.9 cm^-1
TO wavevector times 1.7 nm exciton radius: 0.085
power ratio at 600 K: 1.374
every check passed
```
